# Why direction-wise deformation potentials fail in anisotropic two-dimensional crystals: a program that tests the result

```python
"""
Result under test: for a 2D elliptic band scattered by in-plane acoustic phonons
(elastic, equipartition), the exact Boltzmann mobility along axis i is
    mu_i = e hbar^3 / (kT m_i m_d S_i),   m_d = sqrt(m_x m_y),
    S_x = <2 cos^2(psi) S(phi)>,  S_y = <2 sin^2(psi) S(phi)>,  psi uniform,
    tan(phi) = sqrt(m_y/m_x) tan(psi),  S = D^T Gamma^-1 D,
D = (Xi_x cos phi, Xi_y sin phi), Gamma = Christoffel matrix of the sheet.
The common formula uses Xi_i^2/C_ii in place of S_i and is wrong in general.
x = armchair, y = zigzag. Masses in m0, potentials in eV, elasticity in N/m.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

E, HBAR, M0 = const.e, const.hbar, const.m_e
TEMP = 300.0
KT = const.k * TEMP
RHO = 1.4e-6                      # sheet mass density, kg/m^2
Case = namedtuple("Case", "mx my xi_x xi_y c11 c22 c12 c66")
hole = Case(0.15, 6.0, 2.5, 0.15, 30.0, 100.0, 20.0, 25.0)
electron = Case(0.15, 1.2, 2.5, 7.0, 30.0, 100.0, 20.0, 25.0)


def flipped(case):
    return case._replace(xi_y=-case.xi_y)


def strength(phi, p):
    """S(phi) in eV^2 m/N from the explicit inverse of the Christoffel matrix."""
    c, s = np.cos(phi), np.sin(phi)
    gxx = p.c11 * c**2 + p.c66 * s**2
    gyy = p.c66 * c**2 + p.c22 * s**2
    gxy = (p.c12 + p.c66) * c * s
    dx, dy = p.xi_x * c, p.xi_y * s
    return (dx**2 * gyy - 2 * dx * dy * gxy + dy**2 * gxx) / (gxx * gyy - gxy**2)


def exact_strengths(p, n=20000):
    psi = (np.arange(n) + 0.5) * 2 * np.pi / n
    phi = np.arctan2(np.sqrt(p.my) * np.sin(psi), np.sqrt(p.mx) * np.cos(psi))
    s = strength(phi, p)
    return np.array([np.mean(2 * np.cos(psi)**2 * s),
                     np.mean(2 * np.sin(psi)**2 * s)])


def common_strengths(p):
    return np.array([p.xi_x**2 / p.c11, p.xi_y**2 / p.c22])


def mobility(p, strengths):
    """Mobilities (x, y) in cm^2/Vs."""
    masses = np.array([p.mx, p.my])
    md = np.sqrt(p.mx * p.my)
    return 1e4 * E * HBAR**3 / (KT * masses * md * M0**2 * strengths * E**2)


def modes(phi, p):
    """Stiffness (N/m) and squared coupling (eV^2) of both modes, slow one first."""
    c, s = np.cos(phi), np.sin(phi)
    g = np.empty(np.shape(phi) + (2, 2))
    g[..., 0, 0] = p.c11 * c**2 + p.c66 * s**2
    g[..., 1, 1] = p.c66 * c**2 + p.c22 * s**2
    g[..., 0, 1] = g[..., 1, 0] = (p.c12 + p.c66) * c * s
    stiff, vec = np.linalg.eigh(g)
    proj = (p.xi_x * c)[..., None] * vec[..., 0, :] \
        + (p.xi_y * s)[..., None] * vec[..., 1, :]
    return stiff, proj**2


def contour(p, n, energy, offset=0.0):
    """Wavevectors and delta-function weights on an energy contour, polar grid."""
    th = (np.arange(n) + offset) * 2 * np.pi / n
    inv_mass = (np.cos(th)**2 / p.mx + np.sin(th)**2 / p.my) / M0
    k = np.sqrt(2 * energy / inv_mass) / HBAR
    weight = (2 * np.pi / n) / ((2 * np.pi)**2 * HBAR**2 * inv_mass)
    return k * np.cos(th), k * np.sin(th), weight


def golden_rule(qx, qy, p):
    """Absorption plus emission, both modes, per unit density of final states."""
    q = np.hypot(qx, qy)[..., None]
    stiff, coupling = modes(np.arctan2(qy, qx), p)
    omega = q * np.sqrt(stiff / RHO)
    occupation = KT / (HBAR * omega)
    matrix2 = HBAR * q**2 * coupling * E**2 / (2 * RHO * omega)
    return np.sum(2 * np.pi / HBAR * 2 * occupation * matrix2, axis=-1)


def boltzmann_mobility(p, n=500):
    """Solve the linear collision equation on contours and integrate over energy."""
    nodes, node_weights = np.polynomial.laguerre.laggauss(2)
    result = np.zeros((2, 2))
    for node, node_weight in zip(nodes, node_weights):
        kx, ky, w = contour(p, n, node * KT)
        qx, qy = kx[None, :] - kx[:, None], ky[None, :] - ky[:, None]
        np.fill_diagonal(qx, 1e8)     # self-transfer cancels in the collision term
        rates = golden_rule(qx, qy, p) * w[None, :]
        total = rates.sum(axis=1)
        matrix = np.diag(total) - rates
        matrix += total.mean() * w[None, :] / w.sum()   # fixes the conserved mode
        v = np.stack([HBAR * kx / (p.mx * M0), HBAR * ky / (p.my * M0)], axis=1)
        f = np.linalg.solve(matrix, v)
        result += node_weight * (v * w[:, None]).T @ f / w.sum()
    return 1e4 * E / KT * result


def friction_strength(p, factor):
    """S_x, S_y with a correction factor(q, x, u) on each phonon's friction.
    u = sqrt(2 E_q/kT), x = hbar omega/kT; the trial function is k_i."""
    n = 720
    psi = (np.arange(n) + 0.5) * 2 * np.pi / n
    phi = np.arctan2(np.sqrt(p.my) * np.sin(psi), np.sqrt(p.mx) * np.cos(psi))
    stiff, coupling = modes(phi, p)
    u = ((np.arange(300) + 0.5) * 20 / 300)[None, :, None]
    radial = u**2 * np.exp(-u**2 / 8)
    radial = radial / radial.sum()
    mass = M0 * (p.mx * np.cos(psi)**2 + p.my * np.sin(psi)**2)[:, None, None]
    q = u * np.sqrt(KT * mass) / HBAR
    x = HBAR * q * np.sqrt(stiff / RHO)[:, None, :] / KT
    mean_factor = np.sum(radial * factor(q, x, u) * np.ones_like(x), axis=1)
    s = np.sum(coupling / stiff * mean_factor, axis=1)
    return np.array([np.mean(2 * np.cos(psi)**2 * s),
                     np.mean(2 * np.sin(psi)**2 * s)])


def inelastic_factor(q, x, u):
    return (x / 2) / np.sinh(x / 2) * np.exp(-x**2 / (2 * u**2))


# --- Full Boltzmann solution against the closed formula -----------------------
numerical = {}
for name, p in [("hole", hole), ("hole flipped", flipped(hole)),
                ("electron", electron)]:
    tensor = boltzmann_mobility(p)
    numerical[name] = np.diag(tensor)
    assert np.allclose(np.diag(tensor), mobility(p, exact_strengths(p)), rtol=1e-5)
    assert abs(tensor[0, 1]) + abs(tensor[1, 0]) < 1e-5 * tensor.max()

# Equal potentials and isotropic elasticity: the common formula must be right.
isotropic = Case(0.15, 6.0, 3.0, 3.0, 100.0, 100.0, 40.0, 30.0)
assert np.allclose(np.diag(boltzmann_mobility(isotropic)),
                   mobility(isotropic, common_strengths(isotropic)), rtol=1e-5)

# Equal masses and isotropic elasticity: polynomial form of S_x.
round_band = Case(1.0, 1.0, 3.0, -1.0, 100.0, 100.0, 40.0, 30.0)
a, b = round_band.xi_x, round_band.xi_y
polynomial = (5*a*a + 2*a*b + b*b) / (8 * 100.0) + (a - b)**2 / (8 * 30.0)
assert np.isclose(exact_strengths(round_band)[0], polynomial, rtol=1e-10)

# Out-scattering rate is the same everywhere on the contour.
kx, ky, _ = contour(hole, 7, KT, 0.37)
kx2, ky2, w2 = contour(hole, 2000, KT, 0.123)
out_rate = golden_rule(kx2[None] - kx[:, None], ky2[None] - ky[:, None], hole) @ w2
s_hole = exact_strengths(hole)
md_hole = np.sqrt(hole.mx * hole.my)
expected_out = md_hole * M0 * KT * s_hole.mean() * E**2 / HBAR**3
assert np.allclose(out_rate, expected_out, rtol=1e-5)

# Share of transfers within 30 degrees of zigzag, counted over pairs of states.
kx, ky, w = contour(hole, 900, KT)
near = np.abs(ky[None] - ky[:, None]) > np.sqrt(3) * np.abs(kx[None] - kx[:, None])
counted = w @ near @ w / w.sum()**2
near_zigzag = 1 - 2 / np.pi * np.arctan(np.sqrt(3 * hole.mx / hole.my))
assert abs(counted - near_zigzag) < 0.01      # finite count of a sharp boundary

# Friction integral without correction reproduces the exact elastic result.
assert np.allclose(friction_strength(hole, lambda q, x, u: 1.0), s_hole, rtol=1e-8)

# Inelastic factor for one phonon by direct sum over k (hbar = kT = m0 = 1).
grid = np.arange(-7, 7, 0.01)
kx = np.sqrt(hole.mx) * grid[:, None]
ky = np.sqrt(hole.my) * grid[None, :]
qx, qy, x_test, width = 0.3, 3.0, 0.9, 0.02
boltz = np.exp(-kx**2 / (2 * hole.mx) - ky**2 / (2 * hole.my))
e_q = qx**2 / (2 * hole.mx) + qy**2 / (2 * hole.my)
gain = kx * qx / hole.mx + ky * qy / hole.my + e_q


def smeared(shift):
    return np.sum(boltz * np.exp(-(gain - shift)**2 / (2 * width**2)))


bose = 1 / np.expm1(x_test)
direct = (bose * smeared(x_test) + (bose + 1) * smeared(-x_test)) \
    / (2 / x_test * smeared(0.0))
assert abs(direct / inelastic_factor(0, x_test, np.sqrt(2 * e_q)) - 1) < 2e-3

# Degeneracy: integral of E(-df/dE) equals integral of f, so mobility is unchanged.
eta = 1.5
left = quad(lambda y: y / (4 * np.cosh((y - eta) / 2)**2), 0, 60)[0]
right = quad(lambda y: 1 / (np.exp(y - eta) + 1), 0, 60)[0]
assert np.isclose(left, right, rtol=1e-7)

# --- Worked example -----------------------------------------------------------
mu_common = mobility(hole, common_strengths(hole))
mu_exact = mobility(hole, s_hole)
assert mu_common[1] > mu_common[0] and mu_exact[1] < mu_exact[0]
no_zigzag = hole._replace(xi_y=0.0)
no_armchair = hole._replace(xi_x=0.0)
tiny = hole._replace(xi_y=0.015)
mu_tiny_common = mobility(tiny, common_strengths(tiny))[1]
mu_tiny_exact = mobility(tiny, exact_strengths(tiny))[1]
slow_share = friction_strength(hole, lambda q, x, u: np.array([1.0, 0.0])) / s_hole
tau = HBAR**3 / (md_hole * M0 * KT * s_hole * E**2)

# Neglected effects
mu_inelastic = mobility(hole, friction_strength(hole, inelastic_factor))
density, kappa = 1e16, 2.5        # m^-2 and mean relative permittivity around sheet
q_screen = E**2 * density / (2 * const.epsilon_0 * kappa * KT)
mu_screened = mobility(hole, friction_strength(
    hole, lambda q, x, u: (q / (q + q_screen))**2))
k_thermal = np.sqrt(2 * np.array([hole.mx, hole.my]) * M0 * KT) / HBAR
lattice = 0.33e-9
n_band = md_hole * M0 * KT / (np.pi * HBAR**2)
optical_energy = 0.040 * E
n_opt = 1 / np.expm1(optical_energy / KT)
d_opt = np.sqrt(2 * RHO * optical_energy * KT * s_hole * E**2 / (HBAR**2 * n_opt))
final_states = contour(hole, 500, KT + optical_energy)[2].sum()
optical_rate = 2*np.pi/HBAR * HBAR**2 * d_opt**2 / (2*RHO*optical_energy) \
    * n_opt * final_states
assert np.allclose(optical_rate * tau, 1.0, rtol=1e-8)
angles = np.linspace(0, np.pi, 721)
slowest = np.sqrt(modes(angles, hole)[0].min() / RHO)
field = slowest / (mu_exact * 1e-4)

print(f"temperature {TEMP:.0f} K, kT {1e3*KT/E:.2f} meV")
for name, p in [("hole-like", hole), ("electron-like", electron)]:
    print(f"{name}: m_ac {p.mx} m0, m_zz {p.my} m0, m_d {np.sqrt(p.mx*p.my):.4f} m0")
    print(f"{name}: Xi_ac {p.xi_x} eV, Xi_zz {p.xi_y} eV")
print(f"C11 {hole.c11}, C22 {hole.c22}, C12 {hole.c12}, C66 {hole.c66} N/m")
for deg in (0, 30, 60, 80, 90):
    print(f"hole S({deg} deg from armchair) {strength(np.radians(deg), hole):.6f} eV^2 m/N")
print(f"hole exact S_ac {s_hole[0]:.6f}, S_zz {s_hole[1]:.6f} eV^2 m/N")
print(f"hole relaxation time ac {tau[0]*1e15:.1f}, zz {tau[1]*1e15:.1f} fs")
print(f"hole common mobility ac {mu_common[0]:.1f}, zz {mu_common[1]:.1f} cm2/Vs")
print(f"hole exact mobility ac {mu_exact[0]:.1f}, zz {mu_exact[1]:.1f} cm2/Vs")
num = numerical["hole"]
print(f"hole numerical Boltzmann ac {num[0]:.1f}, zz {num[1]:.1f} cm2/Vs")
ratio = mu_common / mu_exact
print(f"hole common/exact ac {ratio[0]:.3f}, zz {ratio[1]:.2f}")
print(f"hole zz/ac mobility ratio: common {mu_common[1]/mu_common[0]:.2f}, "
      f"exact {mu_exact[1]/mu_exact[0]:.4f}")
m = mobility(hole, exact_strengths(flipped(hole)))
print(f"hole exact, Xi_zz sign reversed: ac {m[0]:.1f}, zz {m[1]:.1f} cm2/Vs")
print(f"hole Xi_zz 0.015 eV, zz: common {mu_tiny_common:.0f}, exact {mu_tiny_exact:.1f} cm2/Vs")
m = mobility(hole, exact_strengths(no_zigzag))
print(f"hole exact with Xi_zz = 0: ac {m[0]:.1f}, zz {m[1]:.1f} cm2/Vs")
share = exact_strengths(no_armchair)[1] / s_hole[1]
print(f"hole S_zz with Xi_ac = 0, relative to full S_zz: {share:.4f}")
print(f"hole transfers within 30 deg of zigzag: {100*near_zigzag:.1f} %")
print(f"hole slower-mode share of friction: ac {100*slow_share[0]:.1f}, "
      f"zz {100*slow_share[1]:.1f} %")
m = mobility(electron, common_strengths(electron))
print(f"electron common mobility ac {m[0]:.1f}, zz {m[1]:.2f} cm2/Vs")
m = mobility(electron, exact_strengths(electron))
print(f"electron exact mobility ac {m[0]:.1f}, zz {m[1]:.2f} cm2/Vs")
m = mobility(electron, exact_strengths(flipped(electron)))
print(f"electron exact, Xi_zz sign reversed: ac {m[0]:.1f}, zz {m[1]:.2f} cm2/Vs")
print(f"sheet density {RHO*1e6:.1f} mg/m^2, slowest in-plane sound {slowest:.0f} m/s")
print(f"hole inelastic lower bound: ac {mu_inelastic[0]:.1f}, zz {mu_inelastic[1]:.1f} cm2/Vs")
print(f"carrier density {density*1e-4:.1e} cm^-2, surrounding permittivity {kappa}")
print(f"screening wavevector {q_screen*1e-9:.3f} nm^-1")
print(f"hole estimate with long-wavelength screening used at all q: ac {mu_screened[0]:.0f}, zz {mu_screened[1]:.0f} cm2/Vs")
print(f"hole wavevector at energy kT: ac {k_thermal[0]*1e-9:.3f}, "
      f"zz {k_thermal[1]*1e-9:.3f} nm^-1")
print(f"zigzag lattice constant {lattice*1e9:.2f} nm, zone edge {np.pi/lattice*1e-9:.2f} nm^-1")
print(f"largest zz transfer at energy kT / zone edge {2*k_thermal[1]*lattice/np.pi:.3f}")
print(f"density / effective band density {density/n_band:.3f}")
print(f"optical phonon energy {1e3*optical_energy/E:.0f} meV, occupation {n_opt:.3f}")
print(f"optical coupling matching acoustic rate: ac {d_opt[0]/E*1e-9:.1f}, "
      f"zz {d_opt[1]/E*1e-9:.1f} eV/nm")
print(f"field where drift = slowest sound: ac {field[0]*1e-5:.3f}, zz {field[1]*1e-5:.3f} kV/cm")
print("done: every assertion held")
```

Running it gives:

```
temperature 300 K, kT 25.85 meV
hole-like: m_ac 0.15 m0, m_zz 6.0 m0, m_d 0.9487 m0
hole-like: Xi_ac 2.5 eV, Xi_zz 0.15 eV
electron-like: m_ac 0.15 m0, m_zz 1.2 m0, m_d 0.4243 m0
electron-like: Xi_ac 2.5 eV, Xi_zz 7.0 eV
C11 30.0, C22 100.0, C12 20.0, C66 25.0 N/m
hole S(0 deg from armchair) 0.208333 eV^2 m/N
hole S(30 deg from armchair) 0.226519 eV^2 m/N
hole S(60 deg from armchair) 0.069058 eV^2 m/N
hole S(80 deg from armchair) 0.007496 eV^2 m/N
hole S(90 deg from armchair) 0.000225 eV^2 m/N
hole exact S_ac 0.069003, S_zz 0.004984 eV^2 m/N
hole relaxation time ac 185.0, zz 2560.8 fs
hole common mobility ac 718.4, zz 16629.6 cm2/Vs
hole exact mobility ac 2169.0, zz 750.7 cm2/Vs
hole numerical Boltzmann ac 2169.0, zz 750.7 cm2/Vs
hole common/exact ac 0.331, zz 22.15
hole zz/ac mobility ratio: common 23.15, exact 0.3461
hole exact, Xi_zz sign reversed: ac 2028.1, zz 680.8 cm2/Vs
hole Xi_zz 0.015 eV, zz: common 1662955, exact 749.9 cm2/Vs
hole exact with Xi_zz = 0: ac 2102.6, zz 746.4 cm2/Vs
hole S_zz with Xi_ac = 0, relative to full S_zz: 0.0456
hole transfers within 30 deg of zigzag: 83.0 %
hole slower-mode share of friction: ac 81.9, zz 92.3 %
electron common mobility ac 1606.4, zz 85.37 cm2/Vs
electron exact mobility ac 871.1, zz 87.19 cm2/Vs
electron exact, Xi_zz sign reversed: ac 453.2, zz 73.86 cm2/Vs
sheet density 1.4 mg/m^2, slowest in-plane sound 3305 m/s
hole inelastic lower bound: ac 2172.6, zz 758.5 cm2/Vs
carrier density 1.0e+12 cm^-2, surrounding permittivity 2.5
screening wavevector 1.400 nm^-1
hole estimate with long-wavelength screening used at all q: ac 11855, zz 2074 cm2/Vs
hole wavevector at energy kT: ac 0.319, zz 2.018 nm^-1
zigzag lattice constant 0.33 nm, zone edge 9.52 nm^-1
largest zz transfer at energy kT / zone edge 0.424
density / effective band density 0.098
optical phonon energy 40 meV, occupation 0.270
optical coupling matching acoustic rate: ac 41.3, zz 11.1 eV/nm
field where drift = slowest sound: ac 0.152, zz 0.440 kV/cm
done: every assertion held
```
